# Opaque tunnelling prefactor with different source and channel masses: a numerical check

```python
"""Opaque rectangular barrier with different masses outside and inside.

Result under test: T ~ A exp(-2 kappa L), A = 16/(r + 1/r)^2 <= 4, with
r = (k/m_out)/(kappa/m_in), and A = 4 only at r = 1,
for psi and psi'/m continuous at both faces. An interface term in the
Hamiltonian can move the peak and lift it above 4.
k: wave number in source and drain; kappa: decay constant in the channel;
m_out, m_in: masses in units of the free-electron mass; L: barrier length.
Energies are in eV from the source band bottom, lengths in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma

HB2 = sc.hbar**2 / sc.m_e / sc.e * 1e18      # hbar^2/m0 in eV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # e^2/(4 pi eps0), eV nm


def wave_number(mass, energy):
    return np.sqrt(2 * mass * energy / HB2)


def prefactor(r):
    return 16 / (r + 1 / r)**2


def exact_T(E, U, m_out, m_in, L):
    """Derived closed formula; complex kappa covers E > U as well."""
    k = wave_number(m_out, E)
    kap = np.sqrt(2 * m_in * (U - E) / HB2 + 0j)
    r = (k / m_out) / (kap / m_in)
    return 1 / (1 + 0.25 * (r + 1 / r)**2 * np.sinh(kap * L)**2).real


def match_amplitudes(v, w, kapL, c=1.0):
    """Solve the four matching equations for rho, C, D, t.
    v, w: slope weights outside and inside; c: optional jump of psi."""
    q = np.exp(-kapL)
    s = 1j * v / c
    M = np.array([[c, -1, -q, 0],
                  [-s, w, -w * q, 0],
                  [0, q, 1, -c],
                  [0, -w * q, w, -s]], dtype=complex)
    rho, C, D_scaled, t = np.linalg.solve(M, np.array([-c, -s, 0, 0]))
    return rho, C, D_scaled * q, t


def lattice_T(E, m_out, m_in, L, barrier, drop=0.0, n=4000):
    """Transmission of the discretized Hermitian Hamiltonian.
    No matching rule is imposed; masses live on the bonds.
    drop: lowering of the drain band bottom."""
    a = L / n
    x = np.linspace(0, L, n + 1)
    pot = np.array(barrier(x), dtype=float)
    pot[0] = 0.5 * pot[0]
    pot[-1] = 0.5 * (pot[-1] - drop)
    hop_out = HB2 / (2 * m_out * a * a)
    hop_in = HB2 / (2 * m_in * a * a)
    ks = np.arccos(1 - E / (2 * hop_out))
    kd = np.arccos(1 - (E + drop) / (2 * hop_out))
    right, here = np.exp(1j * kd), 1.0 + 0j
    for i in range(n, -1, -1):
        hr = hop_out if i == n else hop_in
        hl = hop_out if i == 0 else hop_in
        left = ((pot[i] + hl + hr - E) * here - hr * right) / hl
        right, here = here, left
    psi0, psi_minus = right, here
    incident = (psi0 * np.exp(1j * ks) - psi_minus) / (2j * np.sin(ks))
    return np.sin(kd) / np.sin(ks) / abs(incident)**2


# Rough parameters: TiN source and drain, GaN channel
m_out, m_in = 1.0, 0.20
E_F, height, L = 5.0, 0.6, 5.0
U = E_F + height
k = wave_number(m_out, E_F)
kap = wave_number(m_in, height)
v, w = k / m_out, kap / m_in
r = v / w
A = prefactor(r)
q = np.exp(-2 * kap * L)
T_opaque = A * q
T_exact = exact_T(E_F, U, m_out, m_in, L)


def flat(x):
    return U + 0 * x


# The Hamiltonian itself against the derived formulas
T_lattice = lattice_T(E_F, m_out, m_in, L, flat)
assert abs(T_lattice / T_exact - 1) < 2e-3      # grid error
assert abs(T_lattice / T_opaque - 1) < 2e-3
E_above = U + 0.3
T_above = lattice_T(E_above, m_out, m_in, L, flat)
assert abs(T_above / exact_T(E_above, U, m_out, m_in, L) - 1) < 5e-3

# Continuous psi' gives another prefactor, rejected by the Hamiltonian
rho, C, D, t = match_amplitudes(v, w, kap * L)
rho_w, C_w, D_w, t_w = match_amplitudes(k, kap, kap * L)
T_wrong = abs(t_w)**2
A_wrong = T_wrong / q
assert abs(T_wrong / T_lattice - 1) > 0.5


def current_ratio(C_, D_, t_):
    inside = 2 * kap / m_in * np.imag(np.conj(C_) * D_)
    return inside / (k / m_out * abs(t_)**2)


jump_good = current_ratio(C, D, t)
jump_wrong = current_ratio(C_w, D_w, t_w)
assert abs(jump_good - 1) < 1e-8
assert abs(jump_wrong - m_out / m_in) < 1e-6
assert abs(abs(rho_w)**2 + abs(t_w)**2 - 1) < 1e-12

# Face factors of the linear solution
entry = abs(C)**2
exit_face = abs(t)**2 / (entry * q)
assert abs(entry - 4 * r**2 / (1 + r**2)) < 1e-6
assert abs(exit_face - 4 / (1 + r**2)) < 1e-6

# Uniform error bounds of the opaque form, also for thin barriers
for ratio in (0.02, 0.3, 1.0, 2.5, 40.0):
    for kL in (0.3, 1.0, 3.0):
        T_num = abs(match_amplitudes(ratio, 1.0, kL)[3])**2
        qq = np.exp(-2 * kL)
        quotient = prefactor(ratio) * qq / T_num
        assert (1 - qq)**2 - 1e-9 <= quotient <= (1 + qq)**2 + 1e-9


def numeric_A(ratio, c=1.0, kL=9.0):
    return abs(match_amplitudes(ratio, 1.0, kL, c)[3])**2 * np.exp(2 * kL)


# Peak position and height, half-height points, and a psi jump
peak = minimize_scalar(lambda s: -numeric_A(np.exp(s)), bounds=(-2, 1.5),
                       method="bounded", options={"xatol": 1e-8})
r_peak, A_peak = np.exp(peak.x), -peak.fun
assert abs(r_peak - 1) < 1e-4 and abs(A_peak - 4) < 1e-6
r_low = brentq(lambda s: numeric_A(s) - 2, 0.05, 1)
r_high = brentq(lambda s: numeric_A(s) - 2, 1, 20)
assert abs(r_low - (np.sqrt(2) - 1)) < 1e-6
assert abs(r_high - (np.sqrt(2) + 1)) < 1e-6
c_jump = 1.3
peak_c = minimize_scalar(lambda s: -numeric_A(np.exp(s), c_jump),
                         bounds=(-2, 2), method="bounded",
                         options={"xatol": 1e-8})
r_peak_c = np.exp(peak_c.x)
assert abs(r_peak_c - c_jump**2) < 1e-3
rho_c, C_c, D_c, t_c = match_amplitudes(v, w, kap * L, c_jump)
assert abs(current_ratio(C_c, D_c, t_c) - 1) < 1e-8


# Energy of the match at fixed barrier top
def A_at_energy(E):
    kk, ka = wave_number(m_out, E), wave_number(m_in, U - E)
    tt = match_amplitudes(kk / m_out, ka / m_in, ka * L)[3]
    return abs(tt)**2 * np.exp(2 * ka * L)


scan = minimize_scalar(lambda E: -A_at_energy(E), bounds=(3.5, 5.4),
                       method="bounded", options={"xatol": 1e-8})
E_match = U * m_out / (m_out + m_in)
assert abs(scan.x - E_match) < 1e-3
T_match = lattice_T(E_match, m_out, m_in, L, flat)
assert T_match < T_lattice       # T itself has no peak at the match
height_match = E_F * m_in / m_out
T_h = lattice_T(E_F, m_out, m_in, L, lambda x: E_F + height_match + 0 * x)
A_h = T_h * np.exp(2 * wave_number(m_in, height_match) * L)
assert abs(A_h - 4) < 0.01

# Unequal leads: drain band bottom lower by a large step
step = 10.0
r_d = wave_number(m_out, E_F + step) / m_out / w
A_unequal = 16 * r * r_d / ((1 + r**2) * (1 + r_d**2))
T_unequal = lattice_T(E_F, m_out, m_in, L, flat, drop=step)
assert abs(T_unequal / (A_unequal * q) - 1) < 3e-3
assert abs(A_unequal / A - 1) > 0.02

# Sizes of neglected effects, as factors on the transmission.
# The image-force factor is rough: it depends strongly on where the image
# planes lie and on the cutoff of the potential near the faces.
eps_fast, gap, lift = 5.3, 3.4, 0.3


def image_barrier(x):
    s = np.clip(x / L, 1e-9, 1 - 1e-9)
    shift = COULOMB / (4 * eps_fast * L) * (
        2 * np.euler_gamma + digamma(s) + digamma(1 - s))
    return np.maximum(U + shift, 0.0)


T_image = lattice_T(E_F, m_out, m_in, L, image_barrier, n=10000)
T_image2 = lattice_T(E_F, m_out, m_in, L, image_barrier, n=20000)
assert abs(T_image / T_image2 - 1) < 0.02       # grid convergence
image_mid = U - image_barrier(np.array([L / 2]))[0]
signs = np.arange(1, 200001)
image_sum = -COULOMB / (eps_fast * L) * np.sum((-1.0)**signs / signs)
assert abs(image_mid - image_sum) < 1e-5        # explicit image charges

m_gap = m_in * (1 - height / gap)               # if 1/m_in is all valence coupling
T_nonpar = exact_T(E_F, U, m_out, m_gap, L)
bias_T = {}
for V in (0.05, 0.5):
    bias_T[V] = lattice_T(E_F, m_out, m_in, L,
                          lambda x, V=V: U - V * x / L, drop=V)
T_gate = lattice_T(E_F, m_out, m_in, L,
                   lambda x: U + lift * 4 * x * (L - x) / L**2)
T_mass = exact_T(E_F, U, m_out, 1.1 * m_in, L)
A_slow = prefactor(0.5 * r)
kt2 = kap / L
k_t, kap_t = np.sqrt(k**2 - kt2), np.sqrt(kap**2 + kt2)
A_t = prefactor((k_t / m_out) / (kap_t / m_in))
T_t = A_t * np.exp(-2 * kap_t * L)

temperature = 300.0
kT = sc.k * temperature / sc.e
dE = 2e-4


def thermal_part(start, stop):
    E = np.arange(start + dE / 2, stop, dE)
    weight = 1 / (4 * kT * np.cosh((E - E_F) / (2 * kT))**2)
    return np.sum(exact_T(E, U, m_out, m_in, L) * weight) * dE


G_tunnel = thermal_part(E_F - 1.0, U)
G_over = thermal_part(U, U + 1.0)

print("INPUTS (rough: TiN source and drain, GaN channel)")
print(f"mass outside, inside: {m_out:.2f}, {m_in:.2f} m0")
print(f"Fermi level above metal band bottom: {E_F:.2f} eV")
print(f"barrier above Fermi level: {height:.2f} eV")
print(f"barrier length: {L:.1f} nm")
print("MAIN RESULTS")
print(f"k outside: {k:.3f} 1/nm")
print(f"kappa inside: {kap:.4f} 1/nm")
print(f"k/m_out: {v:.3f} 1/(nm m0)")
print(f"kappa/m_in: {w:.3f} 1/(nm m0)")
print(f"ratio r: {r:.4f} (no unit)")
print(f"prefactor A: {A:.4f} (no unit)")
print(f"2 kappa L: {2*kap*L:.3f} (no unit)")
print(f"exp(-2 kappa L): {q:.4e} (no unit)")
print(f"T opaque formula: {T_opaque:.4e} (no unit)")
print(f"T from lattice Hamiltonian: {T_lattice:.4e} (no unit)")
print(f"entry, exit face factors: {entry:.4f}, {exit_face:.4f}")
print("MATCHING AND PEAK")
print(f"A if psi' is continuous: {A_wrong:.4f} (no unit)")
print(f"correct A / that A: {A/A_wrong:.2f} (no unit)")
print(f"current inside/outside, psi'/m rule: {jump_good:.4f}")
print(f"current inside/outside, psi' rule: {jump_wrong:.4f}")
print(f"numerical peak: r = {r_peak:.4f}, A = {A_peak:.4f}")
print(f"A = 2 at r = {r_low:.4f} and {r_high:.4f}")
print(f"psi jump c = {c_jump:.2f}: peak at r = {r_peak_c:.4f}")
for ratio in (0.1, 0.5, 2.0, 10.0):
    print(f"A from linear solve at r = {ratio:.1f}: {numeric_A(ratio):.4f}")
print(f"matching energy at fixed barrier top: {E_match:.4f} eV")
print(f"T at that energy: {T_match:.3e} (no unit)")
print(f"matching barrier at fixed Fermi level: {height_match:.3f} eV")
print(f"A there, from lattice: {A_h:.4f} (no unit)")
print(f"drain bottom lower by {step:.0f} eV: A = {A_unequal:.4f}")
print("NEGLECTED EFFECTS (factor on T unless stated)")
print(f"fast permittivity {eps_fast:.1f}, gap {gap:.1f} eV (rough)")
print(f"image lowering at mid-channel: {image_mid:.4f} eV")
print(f"image force, image planes at the faces: {T_image2/T_exact:.3f}")
print(f"two-band mass in gap: {m_gap:.4f} m0")
print(f"nonparabolic band, valence coupling only: {T_nonpar/T_exact:.3f}")
for V, TV in bias_T.items():
    print(f"drain bias {V:.2f} V, {V/L*10:.2f} MV/cm: {TV/T_exact:.3g}")
print(f"gate lifts mid-channel by {lift:.1f} eV: {T_gate/T_exact:.3e}")
print(f"GaN mass larger by 10 percent: {T_mass/T_exact:.3f}")
print(f"metal velocity halved: A = {A_slow:.4f}, factor {A_slow/A:.3f}")
print(f"transverse wave number tried: {np.sqrt(kt2):.3f} 1/nm")
print(f"its effect: A = {A_t:.4f}, factor on T {T_t/T_opaque:.3f}")
print(f"thermal energy at {temperature:.0f} K: {kT:.5f} eV")
print(f"thermally averaged tunnelling / T: {G_tunnel/T_exact:.3f}")
print(f"over-barrier / tunnelling, one mode: {G_over/G_tunnel:.3e}")
print("tests ok")
```

Running it gives:

```
INPUTS (rough: TiN source and drain, GaN channel)
mass outside, inside: 1.00, 0.20 m0
Fermi level above metal band bottom: 5.00 eV
barrier above Fermi level: 0.60 eV
barrier length: 5.0 nm
MAIN RESULTS
k outside: 11.456 1/nm
kappa inside: 1.7747 1/nm
k/m_out: 11.456 1/(nm m0)
kappa/m_in: 8.874 1/(nm m0)
ratio r: 1.2910 (no unit)
prefactor A: 3.7500 (no unit)
2 kappa L: 17.747 (no unit)
exp(-2 kappa L): 1.9611e-08 (no unit)
T opaque formula: 7.3541e-08 (no unit)
T from lattice Hamiltonian: 7.3543e-08 (no unit)
entry, exit face factors: 2.5000, 1.5000
MATCHING AND PEAK
A if psi' is continuous: 0.3662 (no unit)
correct A / that A: 10.24 (no unit)
current inside/outside, psi'/m rule: 1.0000
current inside/outside, psi' rule: 5.0000
numerical peak: r = 1.0000, A = 4.0000
A = 2 at r = 0.4142 and 2.4142
psi jump c = 1.30: peak at r = 1.6900
A from linear solve at r = 0.1: 0.1568
A from linear solve at r = 0.5: 2.5600
A from linear solve at r = 2.0: 2.5600
A from linear solve at r = 10.0: 0.1568
matching energy at fixed barrier top: 4.6667 eV
T at that energy: 9.753e-10 (no unit)
matching barrier at fixed Fermi level: 1.000 eV
A there, from lattice: 4.0000 (no unit)
drain bottom lower by 10 eV: A = 2.8868
NEGLECTED EFFECTS (factor on T unless stated)
fast permittivity 5.3, gap 3.4 eV (rough)
image lowering at mid-channel: 0.0377 eV
image force, image planes at the faces: 7.746
two-band mass in gap: 0.1647 m0
nonparabolic band, valence coupling only: 5.373
drain bias 0.05 V, 0.10 MV/cm: 1.44
drain bias 0.50 V, 1.00 MV/cm: 59.3
gate lifts mid-channel by 0.3 eV: 6.751e-02
GaN mass larger by 10 percent: 0.410
metal velocity halved: A = 3.3218, factor 0.886
transverse wave number tried: 0.596 1/nm
its effect: A = 3.8432, factor on T 0.387
thermal energy at 300 K: 0.02585 eV
thermally averaged tunnelling / T: 1.298
over-barrier / tunnelling, one mode: 1.513e-04
tests ok
```
